# A particle hopping around six equivalent sites, with hydrogen in a hexagon: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: a particle on a closed ring of six equivalent sites, with
nearest-neighbour matrix element -J (J > 0), has the levels
    E_m = -2 J cos(pi m / 3):  -2J, -J (twice), +J (twice), +2J.
The hopping amplitude is then computed for a hydrogen atom moving on a circle
of radius r in the potential (V/2)(1 - cos 6 phi), with B = hbar^2/(2 M r^2).
J_d denotes minus the matrix element between sites d steps apart.
Energies are in meV and lengths in angstrom unless a label says otherwise.
The parameters are round assumed values, not data for a particular hydride.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm


def ring_matrix(size, hopping=1.0):
    matrix = np.zeros((size, size))
    for site in range(size):
        matrix[site, (site + 1) % size] = -hopping
        matrix[(site + 1) % size, site] = -hopping
    return matrix


# --- The six-site spectrum, symbolically and numerically ---
J_sym, E_sym = sp.symbols("J E", positive=True)
H_sym = sp.zeros(6, 6)
for site in range(6):
    H_sym[site, (site + 1) % 6] = -J_sym
    H_sym[(site + 1) % 6, site] = -J_sym
polynomial = H_sym.charpoly(E_sym).as_expr()
factored = (E_sym**2 - 4*J_sym**2) * (E_sym**2 - J_sym**2)**2
assert sp.expand(polynomial - factored) == 0
assert H_sym.trace() == 0
assert sp.expand((H_sym * H_sym).trace() - 12*J_sym**2) == 0

ring = ring_matrix(6)
ring_levels = np.linalg.eigvalsh(ring)
m_values = np.arange(6)
formula_levels = -2*np.cos(np.pi*m_values/3)
assert np.allclose(ring_levels, np.sort(formula_levels), atol=1e-12)
waves = np.exp(1j*np.pi*np.outer(np.arange(6), m_values)/3)/np.sqrt(6)
assert np.allclose(waves.conj().T @ waves, np.eye(6), atol=1e-12)
assert np.allclose(ring @ waves, waves*formula_levels, atol=1e-12)

# Closure matters, and only an even ring has a spectrum symmetric about zero.
chain = ring.copy()
chain[0, 5] = chain[5, 0] = 0.0
chain_levels = np.linalg.eigvalsh(chain)
assert np.max(np.abs(chain_levels - ring_levels)) > 0.1
five_levels = np.linalg.eigvalsh(ring_matrix(5))
assert np.allclose(ring_levels, -ring_levels[::-1], atol=1e-12)
assert not np.allclose(five_levels, -five_levels[::-1], atol=0.1)

# A small shift of one site splits each degenerate pair by one third of it.
small_shift = 1e-4
shifted = ring.copy()
shifted[0, 0] = small_shift
shifted_levels = np.linalg.eigvalsh(shifted)
for lower in (1, 3):
    splitting = shifted_levels[lower + 1] - shifted_levels[lower]
    assert abs(splitting/small_shift - 1/3) < 1e-3

# --- Motion from site 0, by the matrix exponential ---
tau = np.linspace(0, 2*np.pi, 241)
amplitudes = np.array([expm(-1j*ring*t)[:, 0] for t in tau])
stay = (np.cos(2*tau) + 2*np.cos(tau))/3
opposite = 1j*(np.sin(2*tau) - 2*np.sin(tau))/3
assert np.allclose(amplitudes[:, 0], stay, atol=1e-10)
assert np.allclose(amplitudes[:, 3], opposite, atol=1e-10)
probabilities = np.abs(amplitudes)**2
first_peak = np.argmax(probabilities[:121, 3])
assert abs(tau[first_peak] - 2*np.pi/3) < 1e-10
assert abs(probabilities[:, 3].max() - 0.75) < 1e-10
assert abs(probabilities[first_peak, 0] - 0.25) < 1e-10


# --- Continuous motion around the hexagon ---
def block_levels(B, V, m, cutoff=60):
    """Levels with angular momenta m + 6j, from a plane-wave basis."""
    momenta = m + 6*np.arange(-cutoff, cutoff + 1)
    size = len(momenta)
    H = np.diag(B*momenta**2 + V/2)
    H -= V/4*(np.eye(size, k=1) + np.eye(size, k=-1))
    return np.linalg.eigvalsh(H)


def hopping_amplitudes(B, V):
    """Minus the matrix elements at site separations 0, 1, 2, 3."""
    lowest = np.array([block_levels(B, V, m)[0] for m in range(6)])
    return np.array([-np.mean(lowest*np.cos(np.pi*m_values*d/3))
                     for d in range(4)])


meV = 1e-3*const.e
radius = 1.0
barrier = 200.0
B = const.hbar**2/(2*const.m_p*(radius*const.angstrom)**2)/meV
quantum = 6*np.sqrt(B*barrier)
blocks = np.array([block_levels(B, barrier, m) for m in range(6)])
band = blocks[:, 0]
minus_centre, J, J2, J3 = hopping_amplitudes(B, barrier)
centre = -minus_centre
relative_band = band[:4] - centre
model_band = J*formula_levels[:4]
largest_error = np.max(np.abs(relative_band - model_band))
gap = blocks[:, 1].min() - band.max()
assert J > 0
assert largest_error < 0.1*J
assert gap > 10*J

# The harmonic quantum must emerge for a very high barrier.
high_barrier = 1e6
high_levels = block_levels(1.0, high_barrier, 0)
high_quantum = 6*np.sqrt(high_barrier)
assert abs((high_levels[1] - high_levels[0])/high_quantum - 1) < 0.003

# Localized states built on an angular grid give the same amplitudes.
points = 360
phi = 2*np.pi*np.arange(points)/points
step = phi[1]
identity = np.eye(points)
second = -2.5*identity
for distance, weight in ((1, 4/3), (2, -1/12)):
    second += weight*(np.roll(identity, distance, axis=1)
                      + np.roll(identity, -distance, axis=1))
H_grid = -B*second/step**2 + np.diag(barrier/2*(1 - np.cos(6*phi)))
grid_levels, grid_states = np.linalg.eigh(H_grid)
wells = np.pi*np.arange(6)/3
trial = np.exp(15*(np.cos(phi[:, None] - wells[None, :]) - 1))
left, _, right = np.linalg.svd(grid_states[:, :6].T @ trial)
rotation = left @ right
H_local = rotation.T @ np.diag(grid_levels[:6]) @ rotation
for distance, value in ((1, J), (2, J2), (3, J3)):
    assert abs(-H_local[0, distance] - value) < 1e-3*J
assert abs(H_local[0, 0] - centre) < 1e-2*J

# Deeper wells make further-neighbour hopping relatively less important.
deeper = hopping_amplitudes(B, 2*barrier)
assert abs(deeper[2]/deeper[1]) < abs(J2/J)

# --- Sizes of neglected effects ---
J_high = hopping_amplitudes(B, 1.1*barrier)[1]

radial_sigma = radius*np.sqrt(B/quantum)
radial = np.linspace(-5*radial_sigma, 5*radial_sigma, 4001)
density = np.exp(-radial**2/(2*radial_sigma**2))
inverse_square = np.sum(density*(radius/(radius + radial))**2)/density.sum()
J_radial = hopping_amplitudes(B*inverse_square, barrier)[1]

outer_distance = 1.4
stretch = outer_distance/(np.pi*radius/3)
J_outer = hopping_amplitudes(B/stretch**2, barrier*stretch**2)[1]

site_shift = -1.0
strained = J*ring
strained[0, 0] = site_shift
strained_levels, strained_states = np.linalg.eigh(strained)
trapped_weight = strained_states[0, 0]**2

relaxation = 20.0
phonon = 20.0
displacement = np.sqrt(2*relaxation/phonon)
overlap = quad(lambda x: np.exp(-x**2/2 - (x - displacement)**2/2)
               / np.sqrt(np.pi), -12, 12)[0]
assert abs(overlap - np.exp(-relaxation/(2*phonon))) < 1e-8
J_dressed = J*overlap


def populations(temperature):
    thermal = const.k*temperature/meV
    weights = np.exp(-(blocks - blocks.min())/thermal)
    weights /= weights.sum()
    return weights[0, 0], weights[:, 1:].sum()


cold_ground, cold_excited = populations(5.0)
warm_ground, warm_excited = populations(300.0)
time_unit = const.hbar/(J*meV)*1e12

print("Ring levels / J:", " ".join(f"{x:.3f}" for x in ring_levels))
print("Open-chain levels / J:",
      " ".join(f"{x:.3f}" for x in chain_levels))
print("Five-site ring levels / J:",
      " ".join(f"{x:.3f}" for x in five_levels))
print(f"Hexagon radius: {radius:.1f} angstrom")
print(f"Barrier V: {barrier:.0f} meV")
print(f"Rotational constant B: {B:.4f} meV")
print(f"Harmonic angular quantum: {quantum:.2f} meV")
print(f"Harmonic zero-point energy: {quantum/2:.2f} meV")
print(f"Computed band centre above well bottom: {centre:.2f} meV")
print(f"Hopping J: {J:.4f} meV")
print(f"J divided by Boltzmann constant: {J*meV/const.k:.2f} K")
for m in range(4):
    print(f"m={m}, continuous level minus centre: "
          f"{relative_band[m]:.4f} meV")
    print(f"m={m}, six-site formula: {model_band[m]:.4f} meV")
print(f"Largest level error of formula: {largest_error:.4f} meV")
print(f"Largest level error / J: {100*largest_error/J:.1f} %")
print(f"Second-neighbour J2: {J2:.5f} meV")
print(f"Third-neighbour J3: {J3:.6f} meV")
print(f"Gap to next band: {gap:.1f} meV")
print(f"Time unit hbar/J: {time_unit:.2f} ps")
print(f"First peak on opposite site: {tau[first_peak]*time_unit:.2f} ps")
print(f"Probability there at peak: {probabilities[first_peak, 3]:.3f}")
print(f"Probability at start then: {probabilities[first_peak, 0]:.3f}")
print(f"J with barrier 10% higher: {J_high:.4f} meV")
print(f"Radial zero-point spread: {radial_sigma:.3f} angstrom")
print(f"Mean of (radius/r)^2: {inverse_square:.3f}")
print(f"J with radial average: {J_radial:.4f} meV")
print(f"Assumed distance to next hexagon: {outer_distance:.1f} angstrom")
print(f"Barrier assumed for that hop: {barrier*stretch**2:.0f} meV")
print(f"Hopping to next hexagon: {J_outer:.5f} meV")
print(f"Assumed shift of one site: {site_shift:.1f} meV")
print(f"Ground level with shifted site: {strained_levels[0]:.4f} meV")
print(f"Ground-state weight on that site: {trapped_weight:.3f}")
print(f"Assumed lattice displacement energy: {relaxation:.0f} meV")
print(f"Assumed phonon quantum: {phonon:.0f} meV")
print(f"Lattice overlap factor: {overlap:.3f}")
print(f"J after lattice dressing: {J_dressed:.4f} meV")
print(f"Ground-level population at 5 K: {cold_ground:.3f}")
print(f"Ground-level population at 300 K: {warm_ground:.3f}")
print(f"Population in higher angular levels, 300 K: {warm_excited:.4f}")
print(f"Thermal energy at 300 K: {const.k*300/meV:.2f} meV")
print("OK")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 34, in <module>
    assert sp.expand(polynomial - factored) == 0
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the program, not the physics. The symbol E had been declared positive, but sympy's charpoly returns its polynomial in a new symbol of the same name without that property, so two equal polynomials in different symbols did not cancel. E is now declared real, as an energy that can be negative must be, and the polynomial is computed directly as the determinant of E times the identity minus H. The tested identity and all tolerances are unchanged.

Repair:

```diff
@@ -3,6 +3,7 @@
 nearest-neighbour matrix element -J (J > 0), has the levels
     E_m = -2 J cos(pi m / 3):  -2J, -J (twice), +J (twice), +2J.
-The hopping amplitude is then computed for a hydrogen atom moving on a circle
-of radius r in the potential (V/2)(1 - cos 6 phi), with B = hbar^2/(2 M r^2).
+The hopping amplitude is then computed for hydrogen (M = proton mass) moving
+on a circle of radius r in the potential (V/2)(1 - cos 6 phi), with
+B = hbar^2/(2 M r^2).
 J_d denotes minus the matrix element between sites d steps apart.
 Energies are in meV and lengths in angstrom unless a label says otherwise.
@@ -25,10 +26,11 @@
 
 # --- The six-site spectrum, symbolically and numerically ---
-J_sym, E_sym = sp.symbols("J E", positive=True)
+J_sym = sp.Symbol("J", positive=True)
+E_sym = sp.Symbol("E", real=True)
 H_sym = sp.zeros(6, 6)
 for site in range(6):
     H_sym[site, (site + 1) % 6] = -J_sym
     H_sym[(site + 1) % 6, site] = -J_sym
-polynomial = H_sym.charpoly(E_sym).as_expr()
+polynomial = (E_sym*sp.eye(6) - H_sym).det(method="berkowitz")
 factored = (E_sym**2 - 4*J_sym**2) * (E_sym**2 - J_sym**2)**2
 assert sp.expand(polynomial - factored) == 0
```

After the repair:

```
Ring levels / J: -2.000 -1.000 -1.000 1.000 1.000 2.000
Open-chain levels / J: -1.802 -1.247 -0.445 0.445 1.247 1.802
Five-site ring levels / J: -2.000 -0.618 -0.618 1.618 1.618
Hexagon radius: 1.0 angstrom
Barrier V: 200 meV
Rotational constant B: 2.0750 meV
Harmonic angular quantum: 122.23 meV
Harmonic zero-point energy: 61.11 meV
Computed band centre above well bottom: 55.96 meV
Hopping J: 0.3047 meV
J divided by Boltzmann constant: 3.54 K
m=0, continuous level minus centre: -0.6035 meV
m=0, six-site formula: -0.6094 meV
m=1, continuous level minus centre: -0.3076 meV
m=1, six-site formula: -0.3047 meV
m=2, continuous level minus centre: 0.3016 meV
m=2, six-site formula: 0.3047 meV
m=3, continuous level minus centre: 0.6155 meV
m=3, six-site formula: 0.6094 meV
Largest level error of formula: 0.0061 meV
Largest level error / J: 2.0 %
Second-neighbour J2: -0.00299 meV
Third-neighbour J3: 0.000093 meV
Gap to next band: 90.4 meV
Time unit hbar/J: 2.16 ps
First peak on opposite site: 4.52 ps
Probability there at peak: 0.750
Probability at start then: 0.250
J with barrier 10% higher: 0.2401 meV
Radial zero-point spread: 0.130 angstrom
Mean of (radius/r)^2: 1.056
J with radial average: 0.3660 meV
Assumed distance to next hexagon: 1.4 angstrom
Barrier assumed for that hop: 357 meV
Hopping to next hexagon: 0.00255 meV
Assumed shift of one site: -1.0 meV
Ground level with shifted site: -1.1719 meV
Ground-state weight on that site: 0.851
Assumed lattice displacement energy: 20 meV
Assumed phonon quantum: 20 meV
Lattice overlap factor: 0.607
J after lattice dressing: 0.1848 meV
Ground-level population at 5 K: 0.433
Ground-level population at 300 K: 0.167
Population in higher angular levels, 300 K: 0.0234
Thermal energy at 300 K: 25.85 meV
OK
```
